# Thermal Emission of a Semiconductor with Two Quasi-Fermi Levels: a program that tests the result

```python
"""
Generalized Planck law for a semiconductor with two quasi-Fermi levels.
Result under test, per polarization, in photons/(s area sr energy):
    L = A * E^2/(h^3 c^2) / (exp((E - dmu)/kT) - 1)
E: photon energy; dmu: conduction minus valence quasi-Fermi level;
A: net interband absorptance of the excited body; T: temperature.
The independent side computes emission from occupied conduction and empty
valence states, as random current sheets radiating out of a slab.
Energies are in eV (valence-band top = 0), lengths in m unless labelled.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import expit

q, h, hbar, c = sc.e, sc.h, sc.hbar, sc.c
kB = sc.k / sc.e                       # eV/K

# Round model parameters, rough regime of thin-film III-V devices
GAP, TEMP, DMU, DMU_GAIN = 1.40, 300.0, 1.10, 1.46
INDEX, THICK = 3.6, 1000e-9
M_E, M_H = 0.07, 0.50                  # in free-electron masses
ALPHA_REF, E_REF = 1.0e6, 0.1          # 1/m at E_REF above the gap
M_RED = M_E * M_H / (M_E + M_H)


def gauss(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w


def density(mass, eta, T):
    """Fermi-Dirac carrier density in 1/m^3, eta = reduced Fermi level."""
    y, w = gauss(0.0, 8.0, 120)
    integral = np.sum(w * 2 * y**2 * expit(eta - y**2))
    scale = 2 * mass * sc.m_e * kB * T * q / hbar**2
    return scale**1.5 / (2 * np.pi**2) * integral


def make_state(dmu, T=TEMP, gap=GAP, hole_dos_mass=M_H):
    """Neutral undoped film: find the quasi-Fermi levels for given dmu."""
    kt = kB * T

    def imbalance(mu_c):
        n = density(M_E, (mu_c - gap) / kt, T)
        p = density(hole_dos_mass, (dmu - mu_c) / kt, T)
        return np.log(n / p)
    mu_c = brentq(imbalance, -0.5, 2.5, xtol=1e-14)
    return dict(dmu=dmu, T=T, kt=kt, gap=gap, mu_c=mu_c, mu_v=mu_c - dmu,
                n=density(M_E, (mu_c - gap) / kt, T))


def occupations(E, s):
    """Conduction occupation and valence emptiness of the coupled states."""
    excess = np.maximum(E - s["gap"], 0.0)
    e_c = s["gap"] + excess * M_RED / M_E
    e_v = -excess * M_RED / M_H
    filled_c = expit((s["mu_c"] - e_c) / s["kt"])
    empty_v = expit((e_v - s["mu_v"]) / s["kt"])
    return filled_c, empty_v


def alpha_full(E, s):
    """Absorption for full valence and empty conduction band, 1/m."""
    return ALPHA_REF * np.sqrt(np.maximum(E - s["gap"], 0.0) / E_REF)


RYD = sc.value("Rydberg constant times hc in eV") * M_RED / 13.0**2
URBACH = 0.008


def sommerfeld(excess):
    g = 2 * np.pi * np.sqrt(RYD / excess)
    return g / (-np.expm1(-g))


def alpha_net(E, s, kind="bare"):
    filled_c, empty_v = occupations(E, s)
    a = alpha_full(E, s)
    if kind == "coulomb":
        excess = np.maximum(E - s["gap"], 1e-12)
        a = a * sommerfeld(excess) / sommerfeld(E_REF)
    if kind == "tail":
        join = s["gap"] + URBACH / 2
        below = alpha_full(join, s) * np.exp((E - join) / URBACH)
        a = np.where(E < join, below, a)
    return a * (1 - empty_v - filled_c)


def optics(E, theta, pol, alpha):
    """Wave numbers and tangential admittances of air and film."""
    k0, w = E * q / (hbar * c), E * q / hbar
    eps = (INDEX + 0.5j * alpha / k0)**2
    kx, kz0 = k0 * np.sin(theta), k0 * np.cos(theta)
    kz = np.sqrt(eps * k0**2 - kx**2 + 0j)
    if pol == "s":
        return k0, w, eps, kx, kz, -kz0 / (w * sc.mu_0), -kz / (w * sc.mu_0)
    return (k0, w, eps, kx, kz, w * sc.epsilon_0 / kz0,
            w * sc.epsilon_0 * eps / kz)


def absorptance(E, theta, pol, alpha):
    """1 - reflectance - transmittance for light from one side."""
    _, _, _, _, kz, y0, y = optics(E, theta, pol, alpha)
    co, si = np.cos(kz * THICK), np.sin(kz * THICK)
    den = 2 * y0 * co - 1j * si * (y0**2 / y + y)
    r = -1j * si * (y0**2 / y - y) / den
    t = co * (1 + r) + 1j * si / y * y0 * (1 - r)
    return 1 - abs(r)**2 - abs(t)**2


def round_trip(E, theta, pol, alpha):
    _, _, _, _, kz, y0, y = optics(E, theta, pol, alpha)
    return abs(((y - y0) / (y + y0))**2 * np.exp(2j * kz * THICK))


def source_radiance(E, theta, pol, s):
    """Emission from current sheets, photons/(s cm2 sr eV); no Bose factor."""
    E, theta = np.broadcast_arrays(np.asarray(E, float), theta)
    E, theta = E[..., None], theta[..., None]
    filled_c, empty_v = occupations(E, s)
    k0, w, eps, kx, kz, y0, y = optics(E, theta, pol, alpha_net(E, s))
    z, wz = gauss(0.0, THICK, 80)
    den = (2 * y0 * np.cos(kz * THICK)
           - 1j * np.sin(kz * THICK) * (y0**2 / y + y))
    co, si = np.cos(kz * (THICK - z)), np.sin(kz * (THICK - z))
    # Each unit current makes a jump in either tangential E or tangential H
    if pol == "s":
        jumps = [(0.0, 1.0)]
    else:
        jumps = [(0.0, -1.0), (-kx / (w * sc.epsilon_0 * eps), 0.0)]
    power = 0.0
    for je, jh in jumps:
        e_end = co * je + 1j * si / y * jh
        h_end = 1j * y * si * je + co * jh
        power = power + abs((y0 * e_end - h_end) / den)**2
    sigma_full = sc.epsilon_0 * w * INDEX * alpha_full(E, s) / k0
    noise = 2 * hbar * w * sigma_full * filled_c * empty_v
    photons = 2 * abs(y0) * power * noise / (hbar * w)
    rad = np.sum(wz * photons * k0**2 / (8 * np.pi**3 * hbar), axis=-1)
    return rad * q / 1e4


def vacuum_factor(E):
    """E^2/(h^3 c^2), one polarization, photons/(s cm2 sr eV)."""
    return (E * q)**2 / (h**3 * c**2) * q / 1e4


def law_radiance(E, theta, pol, s, kind="bare"):
    a = absorptance(E, theta, pol, alpha_net(E, s, kind))
    return a * vacuum_factor(E) / np.expm1((E - s["dmu"]) / s["kt"])


def one_side_flux(s, radiance, kind="bare", n_e=240, n_x=60):
    """Integrate over energy and hemisphere, photons/(s cm2)."""
    low = s["gap"] - (0.1 if kind == "tail" else 0.0)
    u, wu = gauss(0.0, np.sqrt(s["gap"] + 0.5 - low), n_e)
    x, wx = gauss(0.0, 1.0, n_x)       # x = sin(theta)^2
    E, theta = (low + u**2)[:, None], np.arcsin(np.sqrt(x))[None, :]
    args = (kind,) if radiance is law_radiance else ()
    total = sum(radiance(E, theta, p, s, *args) for p in "sp")
    return np.pi * np.sum((2 * u * wu)[:, None] * wx * total)


def many_body_error(mixing):
    """Detailed-balance violation for interacting electrons, kT = 1."""
    rng = np.random.default_rng(4)
    lower, sign, one = np.array([[0, 1], [0, 0]]), np.diag([1, -1]), np.eye(2)
    ops = []
    for i in range(5):
        m = np.eye(1)
        for j in range(5):
            m = np.kron(m, sign if j < i else lower if j == i else one)
        ops.append(m)
    cond, val = ops[:2], ops[2:]
    n_c = sum(a.T @ a for a in cond)
    n_v = sum(a.T @ a for a in val)
    levels = [4.0, 4.5, 0.0, -0.4, -0.9]
    ham = sum(e * a.T @ a for e, a in zip(levels, ops))
    for _ in range(2):
        o = np.zeros((32, 32))
        for band in (cond, val):
            o = o + sum(rng.normal() * a.T @ b for a in band for b in band)
        o = o + o.T
        ham = ham + 0.1 * o @ o        # interaction within and between bands
    down = sum(rng.normal() * v.T @ a for v in val for a in cond)
    other = sum(rng.normal() * v.T @ a for v in val for a in cond)
    ham = ham + mixing * (other + other.T)
    mu_c, mu_v = 2.8, 1.2
    rho = expm(-(ham - mu_c * n_c - mu_v * n_v))
    rho = rho / np.trace(rho)
    energy, vec = np.linalg.eigh(ham)
    strength = (vec.T @ down @ vec)**2  # [final, initial] for emission
    pop = np.diag(vec.T @ rho @ vec)
    emit, absorb = strength * pop[None, :], strength * pop[:, None]
    photon = energy[None, :] - energy[:, None]
    gap = emit * np.expm1(photon - (mu_c - mu_v)) - (absorb - emit)
    return np.max(abs(gap)) / np.max(absorb)


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


# Interacting carriers obey the shifted detailed balance; band mixing breaks it
err_ok, err_mixed = many_body_error(0.0), many_body_error(1.0)
assert err_ok < 1e-8 and err_mixed > 1e-3

# Square-root density of vertical transitions, counted on a k lattice
k = np.arange(-80, 81)**2
k2 = (k[:, None, None] + k[None, :, None] + k[None, None, :]) / 80.0**2
count = [np.sum((k2 > a) & (k2 <= b)) for a, b in ((0.4, 0.6), (0.8, 1.0))]
root = [quad(np.sqrt, a, b)[0] for a, b in ((0.4, 0.6), (0.8, 1.0))]
assert abs(count[0] / count[1] / (root[0] / root[1]) - 1) < 0.01

# Black body at dmu = 0: energy flux must give the Stefan-Boltzmann constant
bose3 = quad(lambda x: x**3 / np.expm1(x), 1e-12, 80)[0]
sb = 2 * np.pi * sc.k**4 / (h**3 * c**2) * bose3
assert abs(sb / sc.sigma - 1) < 1e-7

# Law against current-sheet emission: both polarizations, loss and gain
state, gain, dark = make_state(DMU), make_state(DMU_GAIN), make_state(0.0)
worst, trip = 0.0, 0.0
for s in (state, gain, dark):
    for E in (1.41, 1.43, 1.50):
        for theta in (0.0, np.pi / 3):
            for pol in "sp":
                left = source_radiance(E, theta, pol, s)
                right = law_radiance(E, theta, pol, s)
                worst = max(worst, abs(left / right - 1))
                trip = max(trip, round_trip(E, theta, pol, alpha_net(E, s)))
assert worst < 1e-6 and trip < 1

# Transparency point: emission is finite and is the limit of the law
at_mu = 2 * source_radiance(DMU_GAIN, 0.0, "s", gain)
near = sum(law_radiance(DMU_GAIN + d, 0.0, "s", gain) for d in (-2e-4, 2e-4))
assert abs(near / at_mu - 1) < 1e-3

# Hemispherical flux by both roads on different grids
flux = one_side_flux(state, law_radiance)
flux_source = one_side_flux(state, source_radiance, n_e=80, n_x=30)
assert abs(flux_source / flux - 1) < 1e-3

# Temperature and dmu recovered from the emission computed without the law
E_fit = np.linspace(1.41, 1.60, 20)
a_fit = absorptance(E_fit, 0.0, "s", alpha_net(E_fit, state))
l_fit = source_radiance(E_fit, 0.0, "s", state)
slope, offset = np.polyfit(
    E_fit, np.log1p(a_fit * vacuum_factor(E_fit) / l_fit), 1)
T_fit, dmu_fit = 1 / (kB * slope), -offset / slope
assert abs(T_fit - TEMP) < 1e-3 and abs(dmu_fit - DMU) < 1e-5

# Exponential growth with dmu while the absorptance hardly changes
lower = make_state(DMU - 0.06)
growth = flux / one_side_flux(lower, law_radiance)
growth_exp = np.exp(0.06 / state["kt"])
assert abs(growth / growth_exp - 1) < 0.03
flux_dark = one_side_flux(dark, law_radiance)

show("Gap", GAP, "eV")
show("Thickness", THICK * 1e9, "nm")
show("Refractive index", INDEX)
show("Electron mass", M_E, "free-electron masses")
show("Hole mass", M_H, "free-electron masses")
show("Unfilled-band absorption 0.1 eV above gap", ALPHA_REF / 100, "1/cm")
show("Temperature", TEMP, "K")
show("Thermal energy kT", state["kt"], "eV")
show("Quasi-Fermi splitting", DMU, "eV")
show("Carrier density n = p", state["n"] / 1e6, "1/cm3", 4)
show("Conduction edge minus mu_c", GAP - state["mu_c"], "eV")
show("mu_v minus valence edge", state["mu_v"], "eV")
grid = np.linspace(GAP + 1e-4, GAP + 0.2, 4000)
spec = 2 * law_radiance(grid, 0.0, "s", state)
i = int(np.argmax(spec))
peak = grid[i]
show("Peak photon energy, normal emission", peak, "eV")
show("Peak net absorption coefficient", alpha_net(peak, state) / 100, "1/cm", 4)
show("Peak absorptance",
     absorptance(peak, 0.0, "s", alpha_net(peak, state)), "", 4)
show("Bose factor at peak", 1 / np.expm1((peak - DMU) / state["kt"]), "", 4)
show("Peak radiance, both polarizations", spec[i], "photons/(s cm2 sr eV)", 4)
show("One-sided photon flux", flux, "photons/(s cm2)", 4)
show("Equivalent current density", flux * q * 1e3, "mA/cm2", 4)
show("One-sided flux at zero splitting", flux_dark, "photons/(s cm2)", 4)
show("Flux ratio, excited to zero splitting", flux / flux_dark, "", 4)
show("exp(dmu/kT)", np.exp(DMU / state["kt"]), "", 4)
show("Flux growth for last 0.06 eV of splitting", growth, "", 4)
show("Exponential estimate of that growth", growth_exp, "", 4)
show("Recovered temperature", T_fit, "K", 6)
show("Recovered splitting", dmu_fit, "eV", 6)
show("Largest relative error of law in slab tests", worst, "", 2)
show("Detailed-balance error, interacting carriers", err_ok, "", 2)
show("Same error with band mixing", err_mixed, "", 2)

E_g = 1.43
a_gain = absorptance(E_g, 0.0, "s", alpha_net(E_g, gain))
a_dark = absorptance(E_g, 0.0, "s", alpha_net(E_g, dark))
show("Gain state: splitting", DMU_GAIN, "eV")
show("Gain state: carrier density", gain["n"] / 1e6, "1/cm3", 4)
show("Gain state: photon energy", E_g, "eV")
show("Gain state: net absorption", alpha_net(E_g, gain) / 100, "1/cm", 4)
show("Gain state: absorptance", a_gain, "", 4)
show("Gain state: Bose factor",
     1 / np.expm1((E_g - DMU_GAIN) / gain["kt"]), "", 4)
show("Gain state: radiance",
     2 * law_radiance(E_g, 0.0, "s", gain), "photons/(s cm2 sr eV)", 4)
show("Unexcited absorptance at same energy", a_dark, "", 4)
show("Radiance at E = dmu", at_mu, "photons/(s cm2 sr eV)", 4)
show("Largest round-trip factor tested", trip, "", 4)

# Sizes of neglected effects; the inputs below are rough typical values
coulomb = one_side_flux(state, law_radiance, "coulomb") / flux
tail = one_side_flux(state, law_radiance, "tail") / flux
hot = make_state(DMU, T=TEMP + 10, gap=GAP - 10 * 0.45e-3)
heating = one_side_flux(hot, law_radiance) / flux
dos_mass = (M_H**1.5 + 0.08**1.5)**(2 / 3)
light = make_state(DMU, hole_dos_mass=dos_mass)["n"] / state["n"]
alpha_free = 5e-18 * 2 * state["n"] / 1e6          # 1/cm
current, diffusion = 0.020, 10.0                   # A/cm2, cm2/s
delta_n = current * THICK * 100 / (q * diffusion)  # 1/cm3
gradient = 2 * state["kt"] * delta_n / (state["n"] / 1e6)
thermalize, lifetime = 1e-12, 1e-7                 # s
show("Exciton Rydberg (static permittivity 13)", RYD * 1e3, "meV", 3)
show("Flux factor, electron-hole attraction (continuum)", coulomb, "", 3)
show("Flux factor, 8 meV band tail", tail, "", 3)
show("Flux factor, 10 K heating with gap shift -0.45 meV/K", heating, "", 3)
show("Density factor, light holes of mass 0.08", light, "", 3)
show("Free-carrier absorption (5e-18 cm2 per carrier)", alpha_free, "1/cm", 2)
show("Splitting drop at 20 mA/cm2 and 10 cm2/s", gradient * 1e3, "meV", 2)
show("Thermalization (1 ps) over lifetime (100 ns)",
     thermalize / lifetime, "", 2)
f_c, e_v = occupations(GAP, state)
show("Band-edge filling f_c + (1 - f_v)", f_c + e_v, "", 3)
print("success")
```

Output:

```
Gap: 1.4 eV
Thickness: 1000 nm
Refractive index: 3.6
Electron mass: 0.07 free-electron masses
Hole mass: 0.5 free-electron masses
Unfilled-band absorption 0.1 eV above gap: 10000 1/cm
Temperature: 300 K
Thermal energy kT: 0.025852 eV
Quasi-Fermi splitting: 1.1 eV
Carrier density n = p: 6.119e+15 1/cm3
Conduction edge minus mu_c: 0.11182 eV
mu_v minus valence edge: 0.18818 eV
Peak photon energy, normal emission: 1.407 eV
Peak net absorption coefficient: 2616 1/cm
Peak absorptance: 0.2389
Bose factor at peak: 6.961e-06
Peak radiance, both polarizations: 1.036e+17 photons/(s cm2 sr eV)
One-sided photon flux: 1.61e+16 photons/(s cm2)
Equivalent current density: 2.58 mA/cm2
One-sided flux at zero splitting: 0.005364 photons/(s cm2)
Flux ratio, excited to zero splitting: 3.002e+18
exp(dmu/kT): 3.014e+18
Flux growth for last 0.06 eV of splitting: 10.16
Exponential estimate of that growth: 10.18
Recovered temperature: 300 K
Recovered splitting: 1.1 eV
Largest relative error of law in slab tests: 1.2e-12
Detailed-balance error, interacting carriers: 1.4e-14
Same error with band mixing: 2.7
Gain state: splitting: 1.46 eV
Gain state: carrier density: 2.518e+18 1/cm3
Gain state: photon energy: 1.43 eV
Gain state: net absorption: -741.1 1/cm
Gain state: absorptance: -0.05304
Gain state: Bose factor: -1.456
Gain state: radiance: 4.969e+21 photons/(s cm2 sr eV)
Unexcited absorptance at same energy: 0.2963
Radiance at E = dmu: 4.16e+21 photons/(s cm2 sr eV)
Largest round-trip factor tested: 0.6065
Exciton Rydberg (static permittivity 13): 4.94 meV
Flux factor, electron-hole attraction (continuum): 1.43
Flux factor, 8 meV band tail: 1.21
Flux factor, 10 K heating with gap shift -0.45 meV/K: 1.81
Density factor, light holes of mass 0.08: 1.03
Free-carrier absorption (5e-18 cm2 per carrier): 0.061 1/cm
Splitting drop at 20 mA/cm2 and 10 cm2/s: 0.011 meV
Thermalization (1 ps) over lifetime (100 ns): 1e-05
Band-edge filling f_c + (1 - f_v): 0.0137
success
```
